\section*{Number of independent two-electron integrals in a shell}

\subsection*{Statement}

Let $\phi_1,\dots,\phi_N$ be real orthonormal orbitals that span a representation $\Gamma$ of a point group $\mathcal G$, and let
\begin{equation}
(ij|kl)=\iint \phi_i(1)\phi_j(1)\,v(1,2)\,\phi_k(2)\phi_l(2)\,d^3r_1\,d^3r_2 ,
\label{eq:def}
\end{equation}
where $v$ is the Coulomb repulsion. It is real, symmetric in the two electrons, and unchanged when an operation of $\mathcal G$ acts on both. The integrals therefore obey
\begin{equation}
(ij|kl)=(ji|kl)=(ij|lk)=(kl|ij).
\label{eq:perm}
\end{equation}
The number $M$ of independent integrals is defined as the dimension of the real vector space of all arrays that obey \eqref{eq:perm} and are invariant under $\mathcal G$. No relation that depends on the detailed shape of the orbitals is imposed.

Write $[X^2]$ for the symmetrised square of a representation $X$, and $A_1$ for the totally symmetric irreducible representation. Let
\begin{equation}
[\Gamma^2]=\sum_c n_c\,c ,
\label{eq:dec}
\end{equation}
where each $c$ is irreducible over the complex numbers and can be written with real orthogonal matrices. Then
\begin{equation}
M=\text{multiplicity of }A_1\text{ in }\big[[\Gamma^2]^2\big]=\sum_c\frac{n_c(n_c+1)}{2}.
\label{eq:main}
\end{equation}

\begin{center}
\begin{tabular}{llll}
Group & Orbitals & $[\Gamma^2]$ & $M$\\ \hline
$C_{3v}$ & $a_1+e$ & $2A_1+2E$ & 6\\
$O_h$ & $t_{2g}$ & $A_{1g}+E_g+T_{2g}$ & 3\\
$O_h$ & $e_g$ & $A_{1g}+E_g$ & 2\\
$O_h$ & $e_g+t_{2g}$ & $2A_{1g}+2E_g+T_{1g}+2T_{2g}$ & 10\\
$O(3)$ & $d$ & $L=0,2,4$ & 3
\end{tabular}
\end{center}

The first row describes a model of the NV centre in diamond: three equivalent real dangling-bond orbitals $b_1,b_2,b_3$ on the carbon neighbours of the vacancy, permuted without sign change by $C_{3v}$. Their characters are $3,0,1$ for the classes $E$, $2C_3$, $3\sigma_v$, so they span $a_1+e$.

\subsection*{Decompositions used in the table}

The character of a symmetrised square is $\tfrac12[\chi(R)^2+\chi(R^2)]$, as shown in the second derivation. For $e$ in $C_{3v}$ it is $3,0,1$, hence $[E^2]=A_1+E$ and
\begin{equation}
[(A_1+E)^2]=[A_1^2]+A_1\otimes E+[E^2]=2A_1+2E .
\end{equation}

Inversion leaves $d$ orbitals unchanged, so the rotations of $O_h$ suffice. In the class order $E,8C_3,3C_2,6C_4,6C_2'$, the characters are $(2,-1,2,0,0)$ for $e_g$ and $(3,0,-1,-1,1)$ for $t_{2g}$. The symmetrised squares have characters $(3,0,3,1,1)$, which is $A_{1g}+E_g$, and $(6,0,2,0,2)$, which is $A_{1g}+E_g+T_{2g}$. The product $e_g\otimes t_{2g}$ has characters $(6,0,-2,0,0)$, which is $T_{1g}+T_{2g}$. The sum of these three pieces gives the fourth row.

In $O(3)$, the unordered pairs of $d$ functions with total projection $4,3,2,1,0$ number $1,1,2,2,3$. The steps in this sequence give one multiplet each with $L=4,2,0$.

\subsection*{First derivation: Schur's lemma on pair space}

Let $V$ be the space of formal symmetric pairs of orbitals, with orthonormal basis
\begin{equation}
e_{ii}=\phi_i\otimes\phi_i,\qquad e_{ij}=\frac{\phi_i\otimes\phi_j+\phi_j\otimes\phi_i}{\sqrt2}\quad(i<j).
\end{equation}
It carries $[\Gamma^2]$ through real orthogonal matrices $D(R)$. By the first two equalities in \eqref{eq:perm}, the integrals define a bilinear form $W$ on $V$, with the integral for $\phi_i\otimes\phi_j$ and $\phi_k\otimes\phi_l$ equal to $(ij|kl)$. By the last equality, $W$ is a symmetric matrix. Conversely, each real symmetric $W$ defines an array that obeys \eqref{eq:perm}.

If $R$ acts on all four orbitals in \eqref{eq:def}, a change of integration variables restores the original integral. Hence
\begin{equation}
D(R)^{T}W D(R)=W\quad\Longrightarrow\quad W D(R)=D(R)W .
\end{equation}
Choose an orthonormal basis $|c\mu m\rangle$ of $V$, where $\mu=1,\dots,n_c$ labels the copies of $c$ and $m$ its components, with the same real matrices for every copy. Each block of $W$ between two copies commutes with the group action. Schur's lemma makes it zero for different $c$ and a multiple of the identity for equal $c$:
\begin{equation}
\langle c\mu m|W|c'\nu m'\rangle=\delta_{cc'}\,\delta_{mm'}\,w^{c}_{\mu\nu}.
\label{eq:schur}
\end{equation}
Since $W$ is real and symmetric, so is each $n_c\times n_c$ matrix $w^c$. It has $n_c(n_c+1)/2$ free entries. Any choice of these entries gives an invariant symmetric $W$, so the sum over $c$ is the dimension $M$. Because $D(R)$ is real orthogonal, the invariant symmetric matrices $W$ are the invariant elements of $[V^2]$, which gives the first equality in \eqref{eq:main}.

\paragraph{The six parameters for $a_1+e$.} Let $a$ be the $a_1$ orbital and let $(x,y)$ be the $e$ pair, transforming as coordinates normal to the threefold axis, with $y$ odd under one mirror. The pair densities
\begin{equation}
P_1=aa,\quad P_2=xx+yy,\quad Q_1=(ax,\,ay),\quad Q_2=(xx-yy,\,-2xy)
\end{equation}
form two copies of $A_1$ and two of $E$. The sign in $Q_2$ follows because $(x-iy)^2$ acquires the same phase under a threefold rotation as $x+iy$. Let $A_{\mu\nu}=(P_\mu|P_\nu)$, and let $B_{\mu\nu}$ be the integral between equal components of $Q_\mu$ and $Q_\nu$. Both matrices are symmetric, with three entries each. Solving for the orbital integrals gives
\begin{equation}
\begin{aligned}
(aa|aa)&=A_{11}, & (aa|xx)&=(aa|yy)=\tfrac12A_{12},\\
(ax|ax)&=(ay|ay)=B_{11}, & (ax|xx)&=-(ax|yy)=-(ay|xy)=\tfrac12B_{12},\\
(xx|xx)&=(yy|yy)=\tfrac14(A_{22}+B_{22}), & (xx|yy)&=\tfrac14(A_{22}-B_{22}),\\
(xy|xy)&=\tfrac14B_{22}. &&
\end{aligned}
\label{eq:six}
\end{equation}
Integrals that are not related to these by \eqref{eq:perm} vanish, since they are odd under the mirror or couple $A_1$ to $E$. In particular, $(xx|xx)-(xx|yy)=2(xy|xy)$.

\subsection*{Second derivation: trace of the group average}

Let $\mathcal G$ have $h$ elements, and let $T(R)$ be the matrices by which it acts on the arrays obeying \eqref{eq:perm}. These arrays carry $[[\Gamma^2]^2]$. The average
\begin{equation}
\mathcal P=\frac1h\sum_R T(R)
\end{equation}
satisfies $T(S)\mathcal P=\mathcal P$ for every $S$ in $\mathcal G$, hence $\mathcal P^2=\mathcal P$, and it leaves each invariant array unchanged. It projects onto the invariant arrays, so $M=\operatorname{tr}\mathcal P$.

For any real orthogonal representation with character $\chi$, let $\lambda_a$ be the eigenvalues of the matrix of $R$. The eigenvalues on the symmetrised square are $\lambda_a\lambda_b$ with $a\le b$, and
\begin{equation}
\sum_{a\le b}\lambda_a\lambda_b=\frac12\Big[\Big(\sum_a\lambda_a\Big)^2+\sum_a\lambda_a^2\Big]=\frac{\chi(R)^2+\chi(R^2)}{2}.
\label{eq:sq}
\end{equation}
Apply this to $[\Gamma^2]$, whose character is $\sum_c n_c\chi_c$:
\begin{equation}
M=\frac{1}{2h}\sum_R\Big[\sum_{c,c'}n_cn_{c'}\chi_c(R)\chi_{c'}(R)+\sum_c n_c\chi_c(R^2)\Big].
\label{eq:avg}
\end{equation}
The characters are real, so their orthogonality reduces the first term to $\tfrac12\sum_c n_c^2$. For the second, the orthogonality of real matrix elements in an irreducible representation of dimension $d_c$ gives
\begin{equation}
\frac1h\sum_R\chi_c(R^2)=\sum_{m,n}\frac1h\sum_R D^c_{mn}(R)D^c_{nm}(R)=\sum_{m,n}\frac{\delta_{mn}}{d_c}=1 .
\end{equation}
Thus $M=\tfrac12\sum_c(n_c^2+n_c)$, which is \eqref{eq:main}. For $O(3)$ the sum over $R$ is replaced by the normalised invariant integral over the group.

\paragraph{Count from orbital characters.} Using \eqref{eq:sq} twice, with $\chi$ now the character of $\Gamma$, gives
\begin{equation}
M=\frac1h\sum_R\frac{\chi(R)^4+2\chi(R)^2\chi(R^2)+3\chi(R^2)^2+2\chi(R^4)}{8}.
\label{eq:orb}
\end{equation}
For the three dangling bonds, the summand is 21 for the identity, 0 for each threefold rotation and 5 for each mirror. Hence
\begin{equation}
M=\frac{21+2\times 0+3\times 5}{6}=6.
\end{equation}
In the site basis, one representative of each class of symmetry-related integrals is
\begin{equation}
(11|11),\quad(11|22),\quad(11|12),\quad(11|23),\quad(12|12),\quad(12|13).
\end{equation}

\subsection*{What each route assumes}

Both routes assume real orbitals, a real interaction symmetric in the electrons and invariant under $\mathcal G$, and real irreducible matrices for every $c$ in \eqref{eq:dec}.

\begin{itemize}
\item The first route assumes that $[\Gamma^2]$ can be fully reduced in an orthonormal basis with identical matrices for repeated copies, and it uses Schur's lemma. It yields the parameters $w^c_{\mu\nu}$ as well as their number.
\item The second route assumes a finite group, or a compact one with a normalised invariant integral, and it uses the orthogonality relations for characters and matrix elements. It needs no adapted basis of pair space and yields the number alone.
\end{itemize}